# Density fluctuations and puddles from random remote donors

**Question.** A two-dimensional electron gas lies a distance \(d\) from a sheet of donors at random positions, with \(N_d\) donors per unit area. How strongly do the donors modulate the electron density, how does this scale with \(N_d\) and \(d\), and at what mean density does the gas break into separate puddles?

**Answer.** The algebra uses atomic units, with effective mass \(m\), dielectric constant \(\kappa\), effective Bohr radius \(a_B=\kappa/m\) and two spin states. The donors are singly charged and independently placed, and the gas is in its ground state. Distant charges fix the mean density \(\bar n\) and compensate the uniform part of the donor charge. Any gate is assumed to be far away.

## The size by counting

A square of side \(R\) holds \(N_dR^2\) donors on average, with fluctuation \(\sqrt{N_dR^2}\). The donor density averaged over the square therefore fluctuates by \(\sqrt{N_d}/R\). The field of any structure much finer than \(d\) has died out at the electrons, so the strongest fluctuation they see has \(R\sim d\):
\[
\delta n\sim \frac{\sqrt{N_d}}{d}.
\]

A gas of density \(\bar n\) can cancel a charge fluctuation only by moving electrons it possesses. This requires \(\sqrt{N_d}/R\lesssim\bar n\), or \(R\gtrsim R_s=\sqrt{N_d}/\bar n\). If \(R_s\ll d\), everything the gas sees can be screened. If \(R_s\gtrsim d\), some of it cannot. The crossover lies at \(\bar n\sim\sqrt{N_d}/d\).

## The coefficient in linear screening

For wave number \(q\), a density component \(n_q\) gives an electron the potential energy \(2\pi n_q/(\kappa q)\). The donor component \(N_q\) gives \(-2\pi e^{-qd}N_q/(\kappa q)\). A perfect screen makes their sum vanish:
\[
n_q=e^{-qd}N_q .
\]

To find the response to one donor in real space, start from
\[
\int\!\frac{d^2q}{(2\pi)^2}\,\frac{2\pi}{q}\,e^{-qd}e^{i\mathbf q\cdot\mathbf r}=\frac{1}{\sqrt{r^2+d^2}} .
\]
Applying \(-\partial/\partial d\) and dividing by \(2\pi\) gives
\[
f(r)=\frac{d}{2\pi(r^2+d^2)^{3/2}} .
\]

Divide the donor sheet into small cells of area \(dA\). Their occupations are independent, each with variance \(N_d\,dA\), so the variances of their contributions add:
\[
\sigma^2=N_d\int f^2\,d^2r
=\frac{N_dd^2}{2\pi}\int_0^\infty\frac{r\,dr}{(r^2+d^2)^3}
=\frac{N_dd^2}{2\pi}\,\frac{1}{4d^4}.
\]
Hence
\[
\boxed{\sigma=\frac{1}{\sqrt{8\pi}}\frac{\sqrt{N_d}}{d}\approx0.20\,\frac{\sqrt{N_d}}{d}}
\]

Third cumulants add in the same way and give \(N_d\int f^3d^2r=N_d/(28\pi^2d^4)\). Division by \(\sigma^3\) gives the skewness \(0.46/\sqrt{N_dd^2}\). The distribution is thus nearly Gaussian when many donors lie within an area \(d^2\).

A real gas screens over a finite length. With two spins, \(\bar n=k_F^2/2\pi\) and \(E_F=\pi\bar n/m\). If the kinetic energy is treated locally, equilibrium requires \(U+\pi n/m=\mu\), so \(U_q=-\pi n_q/m\) for \(q\neq0\). Inserting the Coulomb potentials gives
\[
\frac{2\pi}{\kappa q}\left(n_q-e^{-qd}N_q\right)=-\frac{\pi}{m}n_q,
\qquad
n_q=\frac{q_s}{q+q_s}\,e^{-qd}N_q,
\qquad q_s=\frac{2}{a_B}.
\]
Perfect screening is the limit \(a_B\ll d\). The same local relation gives \(U_{\rm rms}/E_F=\delta n_{\rm rms}/\bar n\). The potential fluctuation therefore reaches the Fermi energy at the density where the density fluctuation reaches the mean.

## Why linear screening fails

The linear density is \(n_{\rm lin}=\bar n+\delta n\). For a Gaussian field with \(\bar n=\sigma\), it is negative over 16% of the area, which no electron density can be.

Linear theory cannot locate the break-up either. At \(\bar n=0\), a Gaussian field is equally likely to be positive or negative, and its positive and negative regions have the same statistics. In a large square, either the positive region crosses from left to right or the negative region crosses from top to bottom, so by symmetry each happens half the time. The linear threshold is therefore \(\bar n=0\). A positive threshold comes from the condition \(n(\mathbf r)\ge0\).

In the classical limit the kinetic energy is dropped. Since the donor potential is \(-K_q\) times the linear response, with \(K_q=2\pi/(\kappa q)\), completing the square in the Coulomb energy per unit area gives
\[
E=\frac12\sum_{q\ne0}K_q\,|n_q-n_{{\rm lin},q}|^2+\text{const},
\qquad n(\mathbf r)\ge0,
\]
where \(n_q\) now denotes Fourier-series coefficients and the mean is fixed. Moving a little charge from an occupied point to any other point must not lower the energy. The potential is therefore flat where \(n>0\) and no lower where \(n=0\).

### One Fourier component, solved

Let \(n_{\rm lin}=\bar n+A\cos kx\). For \(\bar n\ge A\) it is nowhere negative and is itself the solution. For \(0<\bar n<A\), write
\[
n-n_{\rm lin}=\sum_{j\ge1}\nu_j\cos jkx,\qquad
G(\zeta)=\sum_{j\ge1}\nu_je^{ijk\zeta},
\]
with \(\zeta=x+iz\) and \(z>0\). On the real axis \({\rm Re}\,G=n-n_{\rm lin}\). Since \(U=\sum_j(2\pi/\kappa jk)\nu_j\cos jkx\), its slope is \(dU/dx=-(2\pi/\kappa)\,{\rm Im}\,G\). We need a function that decays for large \(z\), is real where electrons are present, and has \({\rm Re}\,G=-n_{\rm lin}\) elsewhere. Try
\[
G=F-(\bar n+A\cos k\zeta),\qquad
F=\sqrt{(\bar n+A\cos k\zeta)^2-(A-\bar n)^2}.
\]

The radicand vanishes only for \(\cos k\zeta=-1\) or \(1-2\bar n/A\), hence only on the real axis, so \(F\) is analytic above it. Choose the root that approaches \(\bar n+A\cos k\zeta\) at large \(z\). Then \(G\) decays as \(e^{ik\zeta}\), without a constant term, and the mean density is correct. Above \(x=0\) the root stays real and positive down to the axis. Where the radicand is negative, \(F\) is imaginary and the density is zero. Thus
\[
n(x)=\sqrt{n_{\rm lin}^2-(A-\bar n)^2}\quad\text{if } n_{\rm lin}>A-\bar n,
\qquad n(x)=0\ \text{otherwise}.
\]

Passing above the right-hand edge \(x_0\) of an occupied strip, the phase of \(x_0-\zeta\) goes from \(0\) to \(-\pi\). So \(F\) becomes \(-i|F|\) and \(dU/dx>0\): the potential rises into the empty region, as it must.

The empty strip is wider than the region where \(n_{\rm lin}<0\). Setting negative values to zero would leave too many electrons, and the excess has to come from places where \(n_{\rm lin}\) was positive.

For \(\bar n/A=0.473\), the peak is \(2\sqrt{\bar nA}=1.375A\), against \(1.473A\) in linear theory. Numerical minimization of the constrained energy also gives \(1.375A\), with an rms profile error of \(0.0007A\).

## The percolation density has one scale

For independent donors, \(\langle\delta N(\mathbf r)\delta N(\mathbf r')\rangle=N_d\,\delta(\mathbf r-\mathbf r')\). Set
\[
\mathbf r=d\,\mathbf x,\qquad
\delta N=\frac{\sqrt{N_d}}{d}\,\nu(\mathbf x),\qquad
n=\frac{\sqrt{N_d}}{d}\,\rho(\mathbf x),\qquad
U=\frac{\sqrt{N_d}}{\kappa}\,u(\mathbf x).
\]
Because \(\delta(\mathbf r-\mathbf r')=\delta(\mathbf x-\mathbf x')/d^2\), the noise \(\nu\) has unit strength. The Coulomb integral contributes \(d^2\) from the area and \(1/d\) from the distance, which produces the stated energy unit. In the Gaussian, classical limit the mean of \(\rho\) is the one remaining parameter. The gas therefore ceases to be connected at
\[
\boxed{n_c=\beta\,\frac{\sqrt{N_d}}{d}}
\]
with \(\beta\) a pure number. Kinetic energy adds the term \((\pi a_B/d)\rho\) to \(u\), so \(\beta\) then depends on \(a_B/d\).

To find \(\beta\), the constrained energy was minimized for random donors in periodic squares. The mean density was varied until the occupied region just joined two opposite sides. Sixteen samples of side \(24d\), with grid spacing \(d/3\), gave
\[
\beta=0.091\pm0.005,
\]
where the error is the standard error of this set alone. The two sets below scatter more, and the pooled scatter of all three would make it about 0.008. With \(N_d\) four times larger and \(d\) fixed, the result was \(0.091\pm0.008\). With \(d\) twice larger and \(N_d\) fixed, it was \(0.092\pm0.009\), now with side \(18d\) and spacing \(d/4\). A threshold proportional to \(N_d\), or one independent of \(d\), would have doubled the corresponding value.

At threshold \(R_s=d/\beta\approx11d\), so the squares are only about two such lengths wide. A systematic finite-size error beyond the quoted one is possible.

## Numbers for a heterostructure

Take rough typical values for modulation-doped GaAs/AlGaAs: \(N_d=10^{12}\ \mathrm{cm^{-2}}\), \(d=50\) nm to the centre of the electron layer, \(m=0.067\) and \(\kappa=12.9\). Then \(\sqrt{N_d}=10^6\ \mathrm{cm^{-1}}\), and
\[
\frac{\sqrt{N_d}}{d}=\frac{10^6\ \mathrm{cm^{-1}}}{5\times10^{-6}\ \mathrm{cm}}=2.0\times10^{11}\ \mathrm{cm^{-2}},
\]
\[
\sigma=0.1995\times2.0\times10^{11}=4.0\times10^{10}\ \mathrm{cm^{-2}},
\]
\[
n_c=0.091\times2.0\times10^{11}=1.8\times10^{10}\ \mathrm{cm^{-2}}
=1.8\times10^{-6}\ \text{Å}^{-2}.
\]

There are \(N_dd^2=25\) donors per area \(d^2\), so the skewness is \(0.46/5=0.09\). Direct sums over random donors reproduce \(\sigma\) within their statistical error of about 2% and give a negative linear density over 17% of the area at \(\bar n=\sigma\), close to the Gaussian 16%.

The failure of linear screening sets in quickly as the gas is depleted. Here the error is the rms difference between the constrained and linear densities at the same mean.

| \(\bar n/\sigma\) | Empty area | Error\(/\sigma\) |
|---:|---:|---:|
| 3.00 | 0.001 | 0.007 |
| 1.03 | 0.26 | 0.32 |
| 0.46 | 0.60 | 0.61 |

The threshold lies at \(n_c/\sigma=0.46\), with 44% of the area occupied on average over the sixteen threshold samples. The table comes from a separate set of six samples at common settings, not each at its own threshold, and its entries are indicative only. The first row is set by rare deep fluctuations. In squares of side \(48d\) with Gaussian donor noise its empty area is nearer 0.003 and its error nearer 0.03, and the last row shifts to about 0.56 and 0.58. Each of the sixteen samples was then moved by a fixed step below and above its own threshold. Below, where the mean density averaged \(0.77n_c\), none was spanned from left to right, the only direction tested. A large fraction of squares of this size, close to half, are still connected from top to bottom there. The program finds 22 electrons per piece on average, but it counts a puddle cut by the edge of the periodic square as separate pieces. Joining pieces across the edges roughly doubles this average and leaves most of the electrons, nearly 90%, in a single large piece. The number is therefore not a typical puddle size. Above, where it averaged \(1.25n_c\), all were spanned. The thresholds of single samples scatter by roughly 20% in this set and 30% in the set with four times larger \(N_d\), so at one common density near \(n_c\) some samples of this size are spanned and others are not.

The potential in the empty regions, measured from the flat level of the puddles, has an rms value of 16 meV at threshold in these sixteen samples. Long waves contribute strongly to it, so it varies widely from one sample of this size to another. Other sets, with sides from \(24d\) to \(96d\), give 18 to 21 meV. The Fermi energy of a uniform gas of density \(n_c\) is 0.65 meV. The ratio of the scaling energy \(\sqrt{N_d}/\kappa\) to this Fermi energy is
\[
\frac{\sqrt{N_d}/\kappa}{\pi n_c/m}=\frac{d}{\pi a_B\beta}
=\frac{50}{\pi\times10.2\times0.091}\approx17,
\]
so the scaling energy is about 11 meV. Once screening has failed, the unscreened potential is set by this Coulomb scale and not by \(E_F\).

## What the model leaves out

**Kinetic energy and layer width.** With \(q_sd=9.8\), finite screening length lowers \(\sigma\) by 9%. In the constrained calculation, local kinetic energy lowers \(\beta\) from 0.091 to 0.081 for the same donor positions.

For a Gaussian layer of rms half-width \(w=5\) nm, averaging the donor field over the layer multiplies it by \(e^{q^2w^2/2}\). Averaging \(e^{-q|z-z'|}\) over two electrons multiplies their repulsion by \(g=e^{q^2w^2}{\rm erfc}(qw)\). The linear response becomes \(e^{-qd+q^2w^2/2}q_s/(q+q_sg)\), and \(\sigma\) returns to within 1% of its ideal value.

**Exchange.** Centring polar coordinates on a point of the Fermi circle gives the exchange energy there:
\[
-\frac{1}{2\pi\kappa}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{2k_F}{\pi\kappa}.
\]
Adding this to \(\pi n/m\) and using \(dk_F/dn=\pi/k_F\),
\[
\frac{d\mu}{dn}=\frac{\pi}{m}\left(1-\frac{2}{\pi a_Bk_F}\right)
=\frac{\pi}{m}\left(1-\frac{\sqrt2\,r_s}{\pi}\right),
\qquad r_s=\frac{1}{a_B\sqrt{\pi n}}.
\]
At \(n_c\), \(r_s=4.1\) and the bracket is \(-0.85\). In this mean-field estimate, without correlation energy, exchange outweighs the kinetic term at the mean density. The puddles are denser, about \(2.3n_c\) when averaged over the occupied area, but for a layer of zero thickness the bracket turns positive only above about \(3.4n_c\). Layer width weakens exchange. With the factor \(g\) for \(w=5\) nm inserted in the exchange integral, the bracket is \(-0.41\) at \(n_c\) and changes sign near \(1.7n_c\). In either case some parts of the puddles lie below the crossing density and some above, so the sign of the combined correction to \(\beta\) is not settled here. The reduction of \(\beta\) to 0.081 should therefore not be read as an improved prediction.

**Discrete electrons.** There are only \(n_cd^2=\beta\sqrt{N_dd^2}=0.46\) electrons per area \(d^2\). A smooth classical density would need \(\sqrt{N_dd^2}\gg11\), whereas here it is 5. This is a serious limit on the value of \(\beta\) for this structure.

**Tunnelling and temperature.** Near a saddle, take the barrier as an inverted parabola with \(\omega^2=U_0/(md^2)\) and \(U_0=16\) meV. At energy \(\epsilon\) below its top, the semiclassical transmission exponent is
\[
2\int\sqrt{2m\left(\epsilon-\tfrac12m\omega^2x^2\right)}\,dx=\frac{2\pi\epsilon}{\omega}.
\]
The energy scale of tunnelling is therefore \(\omega/2\pi=0.43\) meV. The curvature is an order-of-magnitude guess, but the result is comparable with the Fermi energy, so tunnelling can blur the classical threshold. The thermal energy at 1 K is smaller, 0.09 meV.

**Donor correlations in real structures.** The assumption most open to doubt is independent donor charge. If the charges can rearrange during cooling until they freeze at temperature \(T_0\), in energy units, their repulsion suppresses long-wave fluctuations. The estimate below assumes many more donor sites than charges. If every donor is ionized, nothing can rearrange and the random result stands. Including the image charge in the electron gas, the repulsion is \(v_q=2\pi(1-e^{-2qd})/(\kappa q)\). In a quadratic free energy, the entropic stiffness \(T_0/N_d\) is joined by \(v_q\), so the donor noise is multiplied by
\[
S(q)=\frac{1}{1+N_dv_q/T_0}.
\]

For a rough freezing temperature of 100 K, this lowers \(\sigma\) to 0.17 of its random value, or about \(7\times10^9\ \mathrm{cm^{-2}}\). Statistical sampling of 40 mobile donor charges per cell gave \(S=0.13\), against 0.11 from the formula, at \(qd\approx5\). The longer waves that dominate \(\sigma\) were not sampled. If \(n_c/\sigma\) kept its random-donor value, \(n_c\) would fall to about \(3\times10^9\ \mathrm{cm^{-2}}\). That ratio has not been computed for correlated donors.

A nearby gate cuts off the potential of long waves. Its effect on \(n_c\) is not included. A distant gate is a demanding assumption for this structure: near threshold almost all the donor charge is compensated outside the gas. If the compensating charge lies on one side, the field is \(eN_d/(\kappa\epsilon_0)=1.4\times10^5\) V/cm, which amounts to nearly 8 V over 550 nm. For independent donors, a distant gate and fixed \(N_d\), doubling \(d\) halves both \(\sigma\) and \(n_c\) within the classical model. The numerical output below lists the main computed values. The field, the voltage and the scaling energy follow from the formulas given above.

## Values computed for the example and the checks

```
donor density Nd = 1.00e+12 cm^-2
donor distance d = 50 nm
effective mass = 0.067, dielectric constant = 12.9
effective Bohr radius = 10.19 nm
screening wave number times d = 9.81
donors per d^2 = 25.0
sqrt(Nd)/d = 2.000e+11 cm^-2
sigma/(sqrt(Nd)/d) = 0.1995
sigma = 3.989e+10 cm^-2
sampled sigma / formula = 1.001
skewness of density = 0.091
negative area at n=sigma, Gaussian = 0.159
negative area at n=sigma, sampled = 0.168
Fermi energy at n=sigma = 1.43 meV
strip: mean/amplitude = 0.473
strip: peak/amplitude, solver = 1.375
strip: peak/amplitude, exact = 1.375
strip: peak/amplitude, linear = 1.473
strip: rms profile error/amplitude = 0.0007
n/sigma = 3.00: empty area = 0.001, linear error/sigma = 0.007
n/sigma = 1.03: empty area = 0.263, linear error/sigma = 0.315
n/sigma = 0.46: empty area = 0.595, linear error/sigma = 0.609
beta = 0.091 +- 0.005 (standard error)
beta, Nd four times larger = 0.091 +- 0.008
beta, d twice larger = 0.092 +- 0.009
beta with kinetic energy = 0.081 +- 0.005
n_c = 1.82e+10 cm^-2 = 1.82e-06 angstrom^-2
n_c/sigma = 0.46
occupied area at threshold = 0.438
rms potential in empty area = 16.22 meV
density below threshold / n_c = 0.77
spanning samples there = 0.00
density above threshold / n_c = 1.25
spanning samples there = 1.00
mean electrons per puddle below = 22.1
sigma ratio, finite screening length = 0.913
layer rms half-width = 5 nm
sigma ratio, with layer width too = 1.005
electrons per d^2 at n_c = 0.46
r_s at n_c = 4.10
exchange factor on kinetic stiffness = -0.85
Fermi energy at n_c = 0.65 meV
tunnelling energy width at saddles = 0.432 meV
thermal energy at 1 K = 0.086 meV
donor freezing temperature = 100 K
donor structure factor, sampled = 0.134
donor structure factor, linear = 0.109
sigma ratio, correlated donors = 0.169
```
